\section*{Area and perimeter scaling in classical gate-all-around nanowires}

\section{Below threshold}

\textbf{Q.} I have two long, undoped silicon wires, each with a gate all around. One has twice the radius of the other. Why should the classical current below threshold follow the cross-sectional area? The gate acts on the surface, so I would have expected the perimeter.

\textbf{A.} The gate does act through the surface, but what it sets below threshold is the potential of the whole interior. Let $q>0$ be the elementary charge and $v=k_BT/q$. I measure the potential $\psi$ so that the electron density is
\begin{equation}
n=n_i e^{(\psi-V)/v},
\end{equation}
where $n_i$ is the intrinsic density and $V$ the electron quasi-Fermi potential, zero at the source. This is Boltzmann statistics, without quantum confinement. On this scale the gate sits at $U$, the gate voltage minus the work-function offset. For a midgap gate the offset is zero.

Holes, dopants and interface charge are left out. If the electron charge is also negligible, then in a cross-section far from source and drain
\begin{equation}
\nabla\cdot(\varepsilon\nabla\psi)=0,\qquad \psi=U\ \text{on the gate}.
\end{equation}
Multiply by $\psi-U$ and integrate over semiconductor and insulator. Integration by parts leaves no boundary term, because $\psi-U$ vanishes on the closed gate:
\begin{equation}
\int \varepsilon|\nabla\psi|^2\,dA=0 .
\end{equation}
The integrand cannot be negative, so $\nabla\psi=0$ and $\psi=U$ everywhere. The density is uniform, and the magnitude of electron charge per length is
\begin{equation}
Q=q n_i A\,e^{(U-V)/v}. \label{eq:area}
\end{equation}
The shape of the section and the insulator thickness have dropped out.

\textbf{Q.} That is charge. How does it become current?

\textbf{A.} No current flows across the section, so $V$ depends on the position $x$ along the wire alone. With mobility $\mu$, drift and diffusion together give $I=\mu Q\,dV/dx$, counted positive into the drain. In steady state $I$ is the same at every $x$. Integrating over the length $L$, from $V=0$ to the drain voltage $V_D$,
\begin{equation}
I=\frac{\mu}{L}\int_0^{V_D}Q\,dV
=\frac{\mu v}{L}\,q n_iA\,e^{U/v}\left(1-e^{-V_D/v}\right), \label{eq:I}
\end{equation}
because $\int_0^{V_D}e^{-V/v}dV=v(1-e^{-V_D/v})$. Every unit of area carries the same current. The comparison holds gate voltage, work function, drain voltage, length and mobility fixed.

\textbf{Q.} Put numbers in.

\textbf{A.} Take radii $R=10$ and $20$ nm, 2 nm of SiO$_2$, $L=1\,\mu$m, 300 K, $\mu=300$ cm$^2$/Vs and $n_i=10^{10}$ cm$^{-3}$, all rough typical material values. At $U=0.25$ V the density is $1.584\times10^{14}$ cm$^{-3}$, or $1.584\times10^{-7}$ nm$^{-3}$. The smaller wire has $A=314.2$ nm$^2$, hence $4.98\times10^{-5}$ electrons per nm, or 0.050 in the whole wire. This is a statistical mean, and the model uses the mean charge throughout. With $V_D=50$ mV the last factor in (\ref{eq:I}) is 0.855, so
\begin{equation}
I=\frac{(0.03)(0.02585)(7.97\times10^{-15})}{10^{-6}}(0.855)\ \text{A}=5.3\ \text{pA}
\end{equation}
in SI units. The larger wire carries 21.1 pA, four times as much.

\section{When the electrons bend the potential}

\textbf{Q.} What changes when I raise the gate voltage?

\textbf{A.} The electrons start to screen. Their charge density is $-qn$, so with $u=(\psi-V)/v$ Poisson's equation in a circular wire is
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{du}{dr}\right)=\delta e^u,\qquad
\delta=\frac{q n_i}{\varepsilon_s v}, \label{eq:pb}
\end{equation}
with $\varepsilon_s$ the semiconductor permittivity. Its regular solutions are
\begin{equation}
e^{u}=\frac{8b}{\delta R^2(1-br^2/R^2)^2},\qquad 0<b<1. \label{eq:sol}
\end{equation}
To verify this, write $\beta=b/R^2$, so that $u=\text{const}-2\ln(1-\beta r^2)$. Then
\begin{align}
r\frac{du}{dr}&=\frac{4\beta r^2}{1-\beta r^2}, \label{eq:flux}\\
\frac1r\frac{d}{dr}\left(r\frac{du}{dr}\right)&=\frac{8\beta}{(1-\beta r^2)^2}=\delta e^u .
\end{align}
A regular solution is fixed by its value at the centre, where $e^{u(0)}=8b/(\delta R^2)$. Each central value thus belongs to one $b$, and $b\ge1$ would make the density diverge inside the wire or at its surface. No finite solution is missing.

\textbf{Q.} How do I get from $b$ to the charge?

\textbf{A.} By Gauss's law at the surface, with (\ref{eq:flux}) at $r=R$:
\begin{equation}
Q=2\pi\varepsilon_s v\left(r\frac{du}{dr}\right)_{R}=Q_0y,\quad
Q_0=8\pi\varepsilon_s v,\quad y=\frac{b}{1-b}.
\end{equation}
Thus $1-b=1/(1+y)$ and $b/(1-b)^2=y(1+y)$. The surface value of (\ref{eq:sol}) becomes
\begin{equation}
u_s=\ln\frac{8}{\delta R^2}+\ln y+\ln(1+y), \label{eq:us}
\end{equation}
and the potential difference between surface and centre is $-2v\ln(1-b)=2v\ln(1+y)$. The same flux expression, taken at $r=sR$ and divided by its surface value, gives the fraction of charge inside that radius:
\begin{equation}
f(s)=\frac{s^2(1-b)}{1-bs^2}. \label{eq:f}
\end{equation}
For $y\ll1$, $f=s^2$: the charge fills the area evenly. For $y\gg1$, $b$ is close to 1 and the charge sits in a shell at the surface.

\textbf{Q.} How strong is the effect in the 10 nm wire?

\textbf{A.} The outer 2 nm of it hold $1-0.8^2=36\%$ of the area and, at 0.25 V, 36\% of the charge. At 1.2 V, $y=10.475$ and $b=0.913$, so (\ref{eq:f}) gives $f(0.8)=0.64(0.087)/(1-0.584)=0.13$. The same shell now holds 87\%. The surface lies 126 mV above the centre, compared with 0.006 mV at 0.25 V.

\textbf{Q.} I control the gate voltage, not $y$.

\textbf{A.} Then the insulator must be added. Its field at radius $r$ is $Q/(2\pi\varepsilon_i r)$, and integrating from $R$ to $R+t$ gives the voltage drop $Q\ln(1+t/R)/(2\pi\varepsilon_i)$. Divided by $v$, this is $\eta y$ with
\begin{equation}
\eta=4\frac{\varepsilon_s}{\varepsilon_i}\ln\left(1+\frac tR\right).
\end{equation}
Adding it to (\ref{eq:us}),
\begin{equation}
\frac{U-V}{v}=\ln\frac{8}{\delta R^2}+\ln y+\ln(1+y)+\eta y. \label{eq:gate}
\end{equation}
When $(1+\eta)y\ll1$ the last two terms disappear and $y=(\delta R^2/8)e^{(U-V)/v}$. Since $Q_0\delta R^2/8=\pi R^2qn_i$, this is the area law (\ref{eq:area}) again. For the larger wire at 0.25 V, $(1+\eta)y=2.14\times4.7\times10^{-4}=0.001$.

I tested (\ref{eq:gate}) against a direct numerical solution of Poisson's equation for both radii at 0.25, 0.55 and 1.2 V. The largest relative difference in charge was $2\times10^{-4}$.

\section{Strong inversion}

\textbf{Q.} Where does the perimeter come from?

\textbf{A.} Write $Q=P\sigma$ with $P=2\pi R$, so that $\sigma$ is charge per surface area. Then
\begin{equation}
y=\frac{2\pi R\sigma}{8\pi\varepsilon_s v}=\frac{R\sigma}{4\varepsilon_s v}.
\end{equation}
For $y\gg1$, $\ln(1+y)\simeq\ln y$, and the logarithms in (\ref{eq:gate}) combine to
\begin{equation}
\ln\frac{8y^2}{\delta R^2}=\ln\frac{\sigma^2}{2\varepsilon_s^2v^2\delta}
=\ln\frac{\sigma^2}{2\varepsilon_s v\,q n_i}.
\end{equation}
The radius has cancelled. For $t\ll R$, $\ln(1+t/R)\simeq t/R$ and $\eta y\simeq\sigma t/(\varepsilon_i v)$, where it cancels as well. What remains is
\begin{equation}
U-V=v\ln\frac{\sigma^2}{2\varepsilon_s v\,q n_i}+\frac{\sigma t}{\varepsilon_i}. \label{eq:planar}
\end{equation}
At a given gate voltage $\sigma$ is the same for every such wire, so $Q$ is proportional to $P$. Two conditions were needed. Screening must confine the charge to a layer thin compared with $R$, and the insulator must be thin enough to act as a flat capacitor of area $P$ per unit length.

\textbf{Q.} How thin is the layer?

\textbf{A.} Near a flat surface, with $x$ the depth, (\ref{eq:pb}) reads $u''=\delta e^u$. Multiplying by $u'$ and integrating, with the field zero deep inside, gives $u'^2=2\delta e^u$. Then $e^{-u/2}$ grows linearly with depth and
\begin{equation}
n(x)=\frac{n_s}{(1+x/\ell)^2},\qquad \ell=\frac{2\varepsilon_s v}{\sigma}.
\end{equation}
The value of $\ell$ follows from $\sigma=\varepsilon_s v|u'(0)|$ and $u'(0)=-2/\ell$. The total charge is $qn_s\ell$, and half of it lies at $x<\ell$. Comparison with $y$ shows $y=R/(2\ell)$, so $y\gg1$ means $R\gg2\ell$. At 1.2 V, (\ref{eq:planar}) gives $\sigma/q=6.46\times10^{12}$ cm$^{-2}$ and $\ell=0.52$ nm.

\textbf{Q.} Do my two wires then differ by a factor of two?

\textbf{A.} Nearly. The full law (\ref{eq:gate}) gives 4401 and 8462 electrons per $\mu$m, a ratio of 1.92. Per surface area the charges are $7.00$ and $6.73\times10^{12}$ cm$^{-2}$, which is 8.5\% and 4.3\% above the planar value.

The excess comes from the curved insulator. Its capacitance per surface area exceeds $\varepsilon_i/t$ by the factor $(t/R)/\ln(1+t/R)$, which is $0.2/0.1823=1.097$ for the smaller wire. The insulator drop is $\eta yv=2.188\times10.475\times25.85$ mV $=0.592$ V, against $1.2-0.601=0.599$ V in the planar limit, a factor of 0.989. The product is 1.085, as found. At $R=500$ nm the excess has shrunk to 0.2\%.

\section{One exponent for both regimes}

\textbf{Q.} Can I follow the passage from area to perimeter continuously?

\textbf{A.} Use the local exponent $p=d\ln Q/d\ln R$ at fixed $U$, $V$ and $t$. Since $Q_0$ does not depend on $R$, $d\ln y/d\ln R=p$. Also
\begin{equation}
\frac{d\eta}{d\ln R}=-4\frac{\varepsilon_s}{\varepsilon_i}\frac{t}{R+t}.
\end{equation}
Differentiating (\ref{eq:gate}) term by term,
\begin{equation}
0=-2+p+\frac{py}{1+y}+\eta py-4\frac{\varepsilon_s}{\varepsilon_i}\frac{yt}{R+t},
\end{equation}
and therefore
\begin{equation}
p=\frac{2+4(\varepsilon_s/\varepsilon_i)\,yt/(R+t)}{1+y/(1+y)+\eta y}. \label{eq:p}
\end{equation}
For $y\to0$, $p=2$. For large $y$ at fixed $t/R$ the terms proportional to $y$ win:
\begin{equation}
p\to\frac{t}{(R+t)\ln(1+t/R)}\simeq1-\frac{t}{2R}\quad(t\ll R).
\end{equation}
For the smaller wire at 1.2 V, with $\varepsilon_s/\varepsilon_i=3$, the numerator of (\ref{eq:p}) is $2+12(10.475)(2/12)=22.95$ and the denominator is $1+0.913+22.92=24.83$. Hence $p=0.92$.

\textbf{Q.} Is the insulator, then, what turns 2 into 1?

\textbf{A.} Not by itself. Let the insulator become so thin that $\eta y\ll1$. Then (\ref{eq:p}) reduces to $p=2/[1+y/(1+y)]$, which still falls from 2 to 1 as $y$ grows. Screening alone does that. The thin insulator preserves the result once most of any added gate voltage falls across it.

A thick insulator spoils it. With $t=100$ nm around the 10 nm wire the large-$y$ limit is $100/(110\ln11)=0.38$, and at a gate voltage of 20 V the full expression also gives 0.38. The charge is still a surface shell, but the capacitance depends on $R$ through a logarithm. That case illustrates geometry and is not an operating point: the field at the wire could reach $20\ \text{V}/(10\ \text{nm}\times\ln11)\simeq8$ MV/cm, close to oxide breakdown at roughly 10 MV/cm.

\textbf{Q.} Could I tell the regimes apart by changing the oxide instead of the radius?

\textbf{A.} In this model, yes. Doubling $t$ from 2 to 4 nm around the 10 nm wire changes the charge at 0.25 V by 0.02\%. At 1.2 V it multiplies the charge by 0.57. The capacitance alone would give $\ln1.2/\ln1.4=0.54$. The rest arises because less charge needs a lower surface potential, which leaves more voltage for the insulator.

\textbf{Q.} And the current in strong inversion?

\textbf{A.} At fixed $U$, (\ref{eq:gate}) gives $dV=-v[1/y+1/(1+y)+\eta]\,dy$. Put this into $I=(\mu/L)\int Q_0y\,dV$ and let $y_s$ and $y_d$ be the values at source and drain:
\begin{align}
I&=\frac{\mu vQ_0}{L}\int_{y_d}^{y_s}\left(1+\frac{y}{1+y}+\eta y\right)dy\nonumber\\
&=\frac{\mu vQ_0}{L}\left[2y-\ln(1+y)+\frac{\eta y^2}{2}\right]_{y_d}^{y_s}.
\end{align}
With 50 mV on the drain the wires carry 1.02 and 1.96 $\mu$A, again a ratio of 1.92. At so small a drain voltage the current is nearly $\mu QV_D/L$, which is 1.06 $\mu$A for the smaller wire, so it inherits the scaling of the charge.

\section{Nanosheets}

\textbf{Q.} With circles, area and perimeter both follow from $R$. Can they be separated?

\textbf{A.} Compare a $20\times20$ nm square with a $40\times10$ nm sheet. Both have an area of 400 nm$^2$, but the perimeters are 80 and 100 nm. I solved Poisson's equation in two dimensions for both, with 2 nm of oxide. At 0.25 V each holds 0.0633 electrons per $\mu$m, in agreement with the area law. At 1.2 V they hold 5398 and 6688.

\textbf{Q.} That ratio is 1.24, not 1.25.

\textbf{A.} Look at the difference: 1290 electrons per $\mu$m for 20 nm of extra perimeter, or $6.45\times10^{12}$ cm$^{-2}$. This agrees with the planar $\sigma/q$ to 0.1\%. Subtracting $P\sigma/q$, which is 5164 and 6455, leaves an excess of about 230 in both shapes, with a grid uncertainty of roughly ten. Both have the same four sharp corners, and an equal corner contribution explains the equal excess. Added to both charges, it pulls their ratio slightly towards 1.

\section{Real wires}

\textbf{Q.} How far should I trust this for real silicon?

\textbf{A.} The radii, oxide and voltages are plausible for long test wires. The length of 1 $\mu$m is far above that of modern logic transistors, whose gates are roughly tens of nanometres or shorter. Source and drain disturb the potential over decay lengths of 6.5 and 10.8 nm in the two wires. By an estimate with the slowest-decaying mode, this raises the subthreshold currents by 4\% and 7\% here. At a length of a few decay lengths the long-channel formula fails.

The largest correction I sized is quantum confinement below threshold. Near a hard wall the states vary as $\sin kx$, so the density is reduced by the thermal average of $\cos2kx$:
\begin{equation}
\frac{n(x)}{n_{\rm cl}}=1-\frac{\int\cos(2kx)\,e^{-\hbar^2k^2/2mk_BT}dk}{\int e^{-\hbar^2k^2/2mk_BT}dk}
=1-e^{-2mk_BTx^2/\hbar^2}.
\end{equation}
The missing layer has thickness $d=\int_0^\infty e^{-2mk_BTx^2/\hbar^2}dx=\tfrac12\sqrt{\pi\hbar^2/(2mk_BT)}$. To leading order in $d/R$ the wire loses the fraction $Pd/A$, a perimeter term inside the area law. Summing the levels of a hard-wall disk, with rough silicon masses of 0.19 and 0.92 electron masses and their geometric mean for the anisotropic valleys, multiplies the currents by 0.65 and 0.82. The ratio of the two currents becomes 5.0 instead of 4.0. The geometric mean slightly understates the loss: for wires along [100], keeping the anisotropy of the masses gives factors of about 0.62 and 0.80, and a ratio of about 5.2. Wires along [110] and [111] give the same values to these digits. All these factors assign one mobility to every valley; weighting the valleys of the [100] wire by their inverse transport mass instead gives 0.64 and 0.82, and a ratio of 5.1. The area law is thus a classical statement, and at these radii confinement visibly disturbs it.

\textbf{Q.} And in strong inversion?

\textbf{A.} Fermi--Dirac statistics alone lower the charge by 3\% in both wires. A rough estimate for a flat (100) surface, with all electrons in one quantum subband, raises the surface potential needed for the classical charge from 0.60 to 0.71 V. The rise is about 18\% of the 0.60 V across the oxide. Within this estimate that is an upper limit on the loss of charge: less charge needs a lower surface potential, so the loss is somewhat smaller. The estimate itself is rough: solving the Schr\"odinger and Poisson equations self-consistently for the same flat surface, with a hard wall, parabolic bands and all subbands, gives about 0.73 V for the classical charge and a loss of charge of about 16 to 17\% at 1.2 V. Being a planar estimate, it lowers $\sigma$ equally for both radii; its dependence on curvature was not computed. A round wire also exposes other crystal orientations, where the loss is larger: the same self-consistent treatment gives about 19\% on a flat (110) surface and 20\% on (111). The classical depth profile fares worse than the total charge. Quantum states vanish at the wall and spread inwards, so at a flat (100) surface half the charge lies within roughly 2 nm, not 0.52 nm. The 87\% found earlier in the outer 2 nm is likewise a classical figure, and the real shell is less sharply confined.

The oxide field at the surface of the smaller wire is about 3 MV/cm, below breakdown. Estimated gate tunnelling in the smaller wire at 1.2 V is 8 pA. This number depends exponentially on the barrier and on the tunnelling mass: raising the mass from 0.4 to 0.5 electron masses lowers it about thirteenfold. Either value is negligible beside 1 $\mu$A of drain current. A background doping of $10^{15}$ cm$^{-3}$, smeared out evenly, shifts the potential at the centre of the larger wire by 0.24 mV, about 1\% of $v$. That wire would hold only about one dopant on average, however, and the local disturbance around a single dopant was not sized. Interface traps and a mobility that depends on radius were not sized. Either could change the measured current ratio.

\textbf{Q.} What should I hold fixed when I measure?

\textbf{A.} The gate voltage relative to the work function. If you shift each gate voltage to reach the same subthreshold current, you remove the area factor yourself: by (\ref{eq:I}) a factor of four in area is worth $v\ln4=36$ mV. An uncontrolled work-function difference of that size would hide the effect or double it on a logarithmic scale. The numerical output below lists the values used here.

\section*{Computed results}
\begin{verbatim}
T = 300 K, kT/q = 25.85 mV, n_i = 1.0e+10 cm^-3
kappa Si, SiO2 = 11.7, 3.9; mobility = 300 cm2/Vs
R = 10, 20 nm; t = 2 nm; L = 1000 nm
gate sub, on = 0.25, 1.2 V; drain = 0.05 V
areas = 314.2, 1256.6 nm^2
perimeters = 62.83, 125.66 nm
Q0/q = 420.1 electrons/um
eta = 2.188, 1.144
ln(8/(delta R^2)) = 18.711, 17.325
largest gate-law charge error vs solver = 1.9e-04
sub: density n_i exp(U/v) = 1.584e+14 cm^-3
sub: y = 1.184e-04, 4.734e-04
sub: Q/q = 0.0498, 0.1989 electrons/um
sub: current = 5.289, 21.149 pA
sub: area-law current = 5.290, 21.161 pA
sub: current ratio = 3.9985
on: y = 10.475, 20.144
on: Q/q = 4401, 8462 electrons/um
on: charge ratio = 1.9230
on: Q/(qP) = 7.004e+12, 6.734e+12 cm^-2
on: planar sigma/q = 6.455e+12 cm^-2
on: Q/(P sigma) at R = 500 nm = 1.0018
on: planar surface potential = 0.601 V
on: planar half-charge depth 2 eps_s v/sigma = 0.518 nm
on: drain current = 1.016, 1.955 uA
centre-surface drop, R1: sub 0.0061, on 126.2 mV
charge in outer 2 nm, R1: sub 0.360, on 0.866
exponent at R1: sub 1.9995, on 0.9243
exponent at R1, t = 100 nm, gate 20 V = 0.381
charge factor when t doubles, R1: sub 0.9998, on 0.5672
square 20x20 nm, sheet 40x10 nm: area 400 nm^2, perimeters 80, 100 nm
shapes sub: Q/q = 0.0633, 0.0633 electrons/um
shapes on: Q/q = 5398, 6688 electrons/um
shapes on: charge ratio = 1.2389
shapes on: (dQ/dP)/sigma = 0.9989
masses m_t, m_l = 0.19, 0.92 m_e
confinement factor on sub current = 0.647, 0.815
sub current ratio with confinement = 5.04
Fermi-Dirac factor on charge (on) = 0.970, 0.973
one-subband energy = 110 meV, surface potential = 0.707 V
one-subband estimate of charge loss (on) = 18 %
end decay length = 6.49, 10.81 nm
end-effect factor on sub current = 1.042, 1.073
shift from 1e15 cm^-3 doping, R2 = 0.24 mV
oxide field at wire surface, R1 = 3.25 MV/cm
tunnelling inputs: barrier 3.1 eV, mass 0.4 m_e
gate tunnel current (on), R1 = 8.0e-12 A
gate/drain current (on), R1 = 7.8e-06
\end{verbatim}
